# Why the Slater-Kirkwood C6 with All Electrons Is an Upper Bound: a program that tests the result

```python
"""Result under test: for an atom with N electrons in a spherical ground state,
  alpha(i w) = sum f_n/(w_n^2 + w^2) <= N/(Omega^2 + w^2), Omega^2 = N/alpha(0),
so the Slater-Kirkwood C6 with the total N is an upper bound.
Symbols: f_n oscillator strength, w_n excitation energy, alpha dipole
polarizability, C6 coefficient of -1/R^6. Hartree atomic units.
Hydrogen: Laguerre basis. Beryllium: time-dependent Hartree-Fock (TDHF)."""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import eval_genlaguerre, gammaln
from pyscf import gto, scf, cc, ao2mo

LIGHT = 1 / const.fine_structure
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
C6_UNIT = HARTREE_EV * (10 * BOHR_NM) ** 6      # eV Angstrom^6

# frequency quadrature on (0, infinity)
t, wt = np.polynomial.legendre.leggauss(120)
SCALE = 0.4
freq = SCALE * (1 + t) / (1 - t)
freq_wt = wt * 2 * SCALE / (1 - t) ** 2


def c6_integral(alpha_a, alpha_b):
    return 3 / np.pi * np.sum(freq_wt * alpha_a * alpha_b)


def slater_kirkwood(a, n_a, b, n_b):
    return 1.5 * a * b / (np.sqrt(a / n_a) + np.sqrt(b / n_b))


def single_pole(w, a0, n):
    return n / (n / a0 + w ** 2)


def pole_sum(w, f, wn):
    return np.sum(f / (wn ** 2 + np.asarray(w)[..., None] ** 2), axis=-1)


def deficit(w, f, wn):
    """Claimed excess of the single pole over the full polarizability."""
    x, u = wn ** 2, w ** 2
    mean = f.sum() / np.sum(f / x)
    return u / (mean + u) ** 2 * np.sum(f / x * (x - mean) ** 2 / (x + u))


# algebraic identity behind the proof
x, X, u = sp.symbols("x X u", positive=True)
tangent = X / (X + u) + sp.diff(x / (x + u), x).subs(x, X) * (x - X)
remainder = -u * (x - X) ** 2 / ((x + u) * (X + u) ** 2)
assert sp.simplify(x / (x + u) - tangent - remainder) == 0

# ---------- hydrogen: p-wave response of the 1s state ----------
nbas = 16
node, weight = np.polynomial.laguerre.laggauss(40)
r = node / 2
poly, slope = [], []
for k in range(nbas):
    norm = np.exp(0.5 * (gammaln(k + 5) - gammaln(k + 1))) / 2 ** 2.5
    lag = eval_genlaguerre(k, 4, node)
    dlag = -eval_genlaguerre(k - 1, 5, node) if k > 0 else 0 * node
    p = r ** 2 * lag / norm
    poly.append(p)
    slope.append((2 * r * lag + 2 * r ** 2 * dlag) / norm - p)
poly, slope = np.array(poly), np.array(slope)
half_wt = weight / 2
assert np.allclose((poly * half_wt) @ poly.T, np.eye(nbas), atol=1e-8)
gap_h = (0.5 * (slope * half_wt) @ slope.T
         + (poly * half_wt * (1 / r ** 2 - 1 / r)) @ poly.T
         + 0.5 * np.eye(nbas))
gap_h = (gap_h + gap_h.T) / 2
dip_h = (poly * half_wt) @ (2 * r ** 2) / np.sqrt(3)


def alpha_h(w):
    mat = gap_h @ gap_h + w ** 2 * np.eye(nbas)
    return 2 * dip_h @ gap_h @ np.linalg.solve(mat, dip_h)


w_h, vec = np.linalg.eigh(gap_h)
f_h = 2 * w_h * (vec.T @ dip_h) ** 2
a0_h, sum_h = alpha_h(0.0), f_h.sum()
assert abs(a0_h - 4.5) < 1e-7 and abs(sum_h - 1) < 1e-7
assert abs(w_h[0] - 0.375) < 1e-6
grid_h = np.array([alpha_h(w) for w in freq])
c6_h = c6_integral(grid_h, grid_h)
# second-order pair energy from the coupling xx + yy - 2zz
one = np.eye(nbas)
pair_dip = np.kron(dip_h, dip_h)
pair_gap = np.kron(gap_h, one) + np.kron(one, gap_h)
pair_part = pair_dip @ np.linalg.solve(pair_gap, pair_dip)
c6_h_pair = sum(c ** 2 for c in (1, 1, -2)) * pair_part
assert abs(c6_h / c6_h_pair - 1) < 1e-6
up_h = slater_kirkwood(a0_h, 1, a0_h, 1)
low_h = 0.75 * a0_h ** 2 * w_h[0]
assert low_h < c6_h < up_h

# ---------- beryllium: TDHF in an even-tempered basis ----------
S0, RATIO, NS, NP = 0.02, 2.6, 13, 9
D_EXP = [0.04, 0.12, 0.36, 1.08]
basis = [[0, [S0 * RATIO ** k, 1.0]] for k in range(NS)]
basis += [[1, [S0 * RATIO ** k, 1.0]] for k in range(NP)]
basis += [[2, [e, 1.0]] for e in D_EXP]
mol = gto.M(atom="Be 0 0 0", basis={"Be": basis}, verbose=0)
z_ao = mol.intor("int1e_r")[2]
h_core = scf.hf.get_hcore(mol)


def hartree_fock(field, guess=None):
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: h_core + field * z_ao
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def coupled_cluster(mf):
    calc = cc.CCSD(mf)
    calc.conv_tol, calc.conv_tol_normt = 1e-10, 1e-7
    calc.max_cycle = 100
    calc.kernel()
    assert calc.converged
    return calc.e_tot


mf0 = hartree_fock(0.0)
FIELD = 0.002
mf1 = hartree_fock(FIELD, mf0.make_rdm1())
a0_ff = -2 * (mf1.e_tot - mf0.e_tot) / FIELD ** 2
a0_cc = -2 * (coupled_cluster(mf1) - coupled_cluster(mf0)) / FIELD ** 2

n_be = mol.nelectron
no = n_be // 2
occ, vir = mf0.mo_coeff[:, :no], mf0.mo_coeff[:, no:]
nv = vir.shape[1]
ovov = ao2mo.kernel(mol, (occ, vir, occ, vir), compact=False)
ovov = ovov.reshape(no, nv, no, nv)
oovv = ao2mo.kernel(mol, (occ, occ, vir, vir), compact=False)
oovv = oovv.reshape(no, no, nv, nv)
dim = no * nv
orb_gap = mf0.mo_energy[None, no:] - mf0.mo_energy[:no, None]
direct = ovov.reshape(dim, dim)
cross = ovov.transpose(0, 3, 2, 1).reshape(dim, dim)
ladder = oovv.transpose(0, 2, 1, 3).reshape(dim, dim)
plus = np.diag(orb_gap.ravel()) + 4 * direct - ladder - cross
minus = np.diag(orb_gap.ravel()) - ladder + cross
dip_be = (occ.T @ z_ao @ vir).ravel()
minus_inv = np.linalg.inv(minus)


def alpha_be(w):
    return 4 * dip_be @ np.linalg.solve(plus + w ** 2 * minus_inv, dip_be)


chol = np.linalg.cholesky(minus)
w2, vec = np.linalg.eigh(chol.T @ plus @ chol)
assert w2[0] > 0
w_be = np.sqrt(w2)
f_be = 4 * (vec.T @ (chol.T @ dip_be)) ** 2
first_be = w_be[f_be > 1e-6][0]
a0_be, sum_be = alpha_be(0.0), f_be.sum()
assert abs(a0_ff / a0_be - 1) < 2e-3       # finite-field curvature error
assert abs(sum_be / n_be - 1) < 1e-2       # finite basis
grid_be = np.array([alpha_be(w) for w in freq])
c6_be = c6_integral(grid_be, grid_be)
ff = np.outer(f_be, f_be)
ww = np.outer(w_be, w_be)
c6_be_sum = 1.5 * np.sum(ff / (ww * (w_be[:, None] + w_be[None, :])))
assert abs(c6_be / c6_be_sum - 1) < 1e-5
up_be = slater_kirkwood(a0_be, n_be, a0_be, n_be)
val_be = slater_kirkwood(a0_be, 2, a0_be, 2)
low_be = 0.75 * a0_be ** 2 * first_be
assert low_be < c6_be < up_be
up_cc = slater_kirkwood(a0_cc, n_be, a0_cc, n_be)

# pointwise bounds and the explicit deficit, both atoms
for alpha, a0, n, f, wn, first in (
        (alpha_h, a0_h, 1, f_h, w_h, w_h[0]),
        (alpha_be, a0_be, n_be, f_be, w_be, first_be)):
    for w in np.geomspace(0.01, 10, 40):
        value = alpha(w)
        assert value < single_pole(w, a0, n)
        assert value > a0 * first ** 2 / (first ** 2 + w ** 2)
        gap = single_pole(w, a0, f.sum()) - value
        assert abs(gap - deficit(w, f, wn)) < 1e-7 * a0

# unlike pair, and closed form of the single-pole integral
c6_mix = c6_integral(grid_h, grid_be)
up_mix = slater_kirkwood(a0_h, 1, a0_be, n_be)
pole_h = single_pole(freq, a0_h, 1)
pole_be = single_pole(freq, a0_be, n_be)
assert abs(c6_integral(pole_h, pole_be) / up_mix - 1) < 1e-7
assert c6_mix < up_mix

# two-shell model: valence-only N breaks the bound, total N keeps it
f_mod, w_mod = np.array([1.0, 9.0]), np.array([0.08, 1.0])
grid_mod = pole_sum(freq, f_mod, w_mod)
a0_mod = np.sum(f_mod / w_mod ** 2)
c6_mod = c6_integral(grid_mod, grid_mod)
val_mod = slater_kirkwood(a0_mod, f_mod[0], a0_mod, f_mod[0])
up_mod = slater_kirkwood(a0_mod, f_mod.sum(), a0_mod, f_mod.sum())
assert val_mod < c6_mod < up_mod

# one negative strength (excited state) breaks the pointwise bound
f_neg, w_neg = np.array([-0.1, 1.1]), np.array([0.3, 0.5])
a0_neg = np.sum(f_neg / w_neg ** 2)
true_neg = float(pole_sum(2.0, f_neg, w_neg))
pole_neg = single_pole(2.0, a0_neg, f_neg.sum())
assert a0_neg > 0 and true_neg > pole_neg


def retarded_ratio(r_nm, alpha, c6):
    y = freq * r_nm / BOHR_NM / LIGHT
    kernel = np.exp(-2 * y) * (3 + 6*y + 5*y**2 + 2*y**3 + y**4)
    return np.sum(freq_wt * alpha ** 2 * kernel) / np.pi / c6


ret = [retarded_ratio(d, grid_be, c6_be) for d in (1.0, 10.0)]
assert 0 < ret[1] < ret[0] < 1

print("HYDROGEN (atomic units unless stated)")
print(f"alpha(0) = {a0_h:.6f}; strength sum = {sum_h:.6f}")
print(f"lowest excitation = {w_h[0]:.6f}")
print(f"single-pole Omega = {np.sqrt(1 / a0_h):.6f}")
print("w, lower bound, alpha(iw), single pole, excess:")
for w in (0.2, 0.5, 1.0, 2.0):
    lo = a0_h * w_h[0] ** 2 / (w_h[0] ** 2 + w ** 2)
    print(f"  {w:.1f} {lo:.5f} {alpha_h(w):.5f} "
          f"{single_pole(w, a0_h, 1):.5f} {deficit(w, f_h, w_h):.5f}")
print(f"C6 from frequency integral = {c6_h:.5f}")
print(f"C6 from pair perturbation = {c6_h_pair:.5f}")
print(f"C6 lower bound = {low_h:.5f}; upper bound = {up_h:.5f}")
print(f"upper bound / C6 = {up_h / c6_h:.4f}")
print(f"N_eff = {(c6_h / (0.75 * a0_h ** 1.5)) ** 2:.4f}")
print(f"C6 = {c6_h * C6_UNIT:.3f} eV A^6; "
      f"upper = {up_h * C6_UNIT:.3f} eV A^6")
print("BERYLLIUM, TDHF (atomic units unless stated)")
print(f"s exponents {S0} * {RATIO}^k, k=0..{NS-1}; p: k=0..{NP-1}")
print("d exponents:", *D_EXP, "; functions:", mol.nao)
print(f"Hartree-Fock energy = {mf0.e_tot:.5f}")
print(f"alpha(0) linear response = {a0_be:.3f}")
print(f"alpha(0) finite field = {a0_ff:.3f}; field = {FIELD}")
print(f"strength sum = {sum_be:.4f}; electrons = {n_be}")
print(f"lowest allowed excitation = {first_be:.5f}")
print(f"single-pole Omega = {np.sqrt(n_be / a0_be):.5f}")
print("w, alpha(iw), single pole N=4:")
for w in (0.2, 0.5, 1.0, 2.0):
    print(f"  {w:.1f} {alpha_be(w):.4f} {single_pole(w, a0_be, n_be):.4f}")
print(f"C6 = {c6_be:.2f}")
print(f"C6 lower bound = {low_be:.2f}; upper bound N=4 = {up_be:.2f}")
print(f"upper bound / C6 = {up_be / c6_be:.4f}")
print(f"Slater-Kirkwood with valence N=2 = {val_be:.2f}")
print(f"N_eff = {(c6_be / (0.75 * a0_be ** 1.5)) ** 2:.4f}")
print(f"C6 = {c6_be * C6_UNIT:.1f} eV A^6; "
      f"upper = {up_be * C6_UNIT:.1f} eV A^6")
print(f"H-Be: C6 = {c6_mix:.3f}; upper bound = {up_mix:.3f}")
print("NEGLECTED EFFECTS, BERYLLIUM")
print(f"CCSD finite-field alpha(0) = {a0_cc:.3f}")
print(f"TDHF alpha(0) / CCSD alpha(0) = {a0_be / a0_cc:.4f}")
print(f"upper estimate of C6 from CCSD alpha(0) = {up_cc:.2f}")
print(f"retarded / unretarded dipole-dipole energy: 1 nm {ret[0]:.4f}, "
      f"10 nm {ret[1]:.4f}")
print(f"relativistic scale (Z/c)^2 = {(4 / LIGHT) ** 2:.2e}")
print("TWO-SHELL MODEL: strengths", *f_mod, "at energies", *w_mod)
print(f"alpha(0) = {a0_mod:.3f}; C6 = {c6_mod:.2f}")
print(f"Slater-Kirkwood N=1: {val_mod:.2f}; N=10: {up_mod:.2f}")
print("NEGATIVE STRENGTH: strengths", *f_neg, "at energies", *w_neg)
print(f"alpha(0) = {a0_neg:.4f}; at w=2: alpha = {true_neg:.5f}, "
      f"single pole = {pole_neg:.5f}")
print("all assertions hold")
```

Running it gives:

```
HYDROGEN (atomic units unless stated)
alpha(0) = 4.500000; strength sum = 1.000000
lowest excitation = 0.375000
single-pole Omega = 0.471405
w, lower bound, alpha(iw), single pole, excess:
  0.2 3.50346 3.65383 3.81356 0.15973
  0.5 1.62000 1.90539 2.11765 0.21226
  1.0 0.55479 0.74244 0.81818 0.07574
  2.0 0.15283 0.22447 0.23684 0.01237
C6 from frequency integral = 6.49903
C6 from pair perturbation = 6.49903
C6 lower bound = 5.69531; upper bound = 7.15946
upper bound / C6 = 1.1016
N_eff = 0.8240
C6 = 3.883 eV A^6; upper = 4.278 eV A^6
BERYLLIUM, TDHF (atomic units unless stated)
s exponents 0.02 * 2.6^k, k=0..12; p: k=0..8
d exponents: 0.04 0.12 0.36 1.08 ; functions: 60
Hartree-Fock energy = -14.57254
alpha(0) linear response = 45.624
alpha(0) finite field = 45.637; field = 0.002
strength sum = 4.0005; electrons = 4
lowest allowed excitation = 0.17633
single-pole Omega = 0.29610
w, alpha(iw), single pole N=4:
  0.2 20.4476 31.3300
  0.5 5.5411 11.8458
  1.0 1.6702 3.6776
  2.0 0.4931 0.9786
C6 = 282.68
C6 lower bound = 275.28; upper bound N=4 = 462.25
upper bound / C6 = 1.6352
Slater-Kirkwood with valence N=2 = 326.86
N_eff = 1.4959
C6 = 168.9 eV A^6; upper = 276.2 eV A^6
H-Be: C6 = 39.283; upper bound = 56.007
NEGLECTED EFFECTS, BERYLLIUM
CCSD finite-field alpha(0) = 37.646
TDHF alpha(0) / CCSD alpha(0) = 1.2119
upper estimate of C6 from CCSD alpha(0) = 346.47
retarded / unretarded dipole-dipole energy: 1 nm 0.9997, 10 nm 0.9832
relativistic scale (Z/c)^2 = 8.52e-04
TWO-SHELL MODEL: strengths 1.0 9.0 at energies 0.08 1.0
alpha(0) = 165.250; C6 = 1838.09
Slater-Kirkwood N=1: 1593.21; N=10: 5038.18
NEGATIVE STRENGTH: strengths -0.1 1.1 at energies 0.3 0.5
alpha(0) = 3.2889; at w=2: alpha = 0.23437, single pole = 0.23234
all assertions hold
```
